Reading the nickel-to-silicon flux ratio from a marker in Ni2Si

**Question**

I am working on a problem about silicide growth. A nickel film lies on silicon, with a very thin inert marker at the interface between them. On annealing, a layer of Ni2Si grows. Afterwards the marker is inside the silicide, with 10 percent of the silicide thickness on its metal side and 90 percent on its silicon side. I am asked for the ratio of the nickel atomic flux to the silicon atomic flux.

My attempt was to say that nickel built the 90 percent and silicon built the 10 percent, so the ratio is 9. But Ni2Si contains two nickel atoms for each silicon atom, and I can't see whether that multiplies my answer by 2, divides it by 2, or is already included. I also don't see why I may use the marker's final position when the layer was growing the whole time. How should this be done, and how far can the answer be trusted for a real film?

**Answer**

Your assignment of the two parts is right, but 9 is a ratio of thicknesses, and you need a ratio of atoms. The safest way to get the factor of 2 is to ask which atoms must have crossed the marker.

*What has to be assumed*

The marker moves with the silicide lattice and is not dragged along by an interface. New silicide forms at the two outer interfaces and not in the interior. The layer is compact Ni2Si of uniform density, and few atoms are dissolved outside it. Fluxes are net fluxes through the marker plane, taken as positive magnitudes: nickel towards silicon, silicon towards metal.

*Counting the atoms*

Let L be the final silicide thickness, f the fraction of it on the metal side, and Ω the volume of one Ni2Si formula unit. Per unit area the layer contains

N = L/Ω

formula units, of which fN lie on the metal side and (1 − f)N on the silicon side.

At the start, all the nickel was on one side of the marker and all the silicon on the other. Silicon now on the metal side must therefore have crossed. Each formula unit there holds one silicon atom, so the number crossing per unit area is

Q_Si = fN.

Likewise, all nickel now on the silicon side must have crossed, and each formula unit there holds two nickel atoms:

Q_Ni = 2(1 − f)N.

Divide the second by the first. N cancels, and with it L and Ω:

Q_Ni/Q_Si = 2(1 − f)/f.

For f = 0.10,

Q_Ni/Q_Si = 2 × 0.90/0.10 = 18.

So the stoichiometry multiplies your 9 by 2. A silicon atom reaching the metal finds nickel there and completes one formula unit by itself. A nickel atom reaching the silicon supplies half of the nickel that one formula unit needs. Nickel must therefore send twice as many atoms to build the same thickness. If the two sides were exchanged by mistake, the same formula would give 2 × 0.10/0.90 = 0.222.

*From atom counts to fluxes*

The growth rates show what the final position records. Call the thicknesses on the two sides L_m (metal side) and L_s (silicon side). In a time dt, J_Si dt silicon atoms per unit area reach the metal and form as many formula units. In the same time J_Ni dt nickel atoms reach the silicon and form half as many. Hence

dL_m/dt = Ω J_Si,

dL_s/dt = Ω J_Ni/2.

Here the amount of mobile atoms stored in the layer is neglected, so each flux is the same at the marker as at the interface where it arrives. Integrating from zero thickness and dividing gives

L_s/L_m = (1/2) ∫J_Ni dt / ∫J_Si dt.

Since L_s/L_m = (1 − f)/f, this is the earlier result again, with Q_i = ∫J_i dt. If J_Ni = R J_Si with a constant R, then R comes out of the integral and

R = 2(1 − f)/f.

Both fluxes may fall as the layer thickens. As long as their ratio is constant, the marker stays at the same fraction of the thickness throughout growth, which is why its final position is enough.

If the ratio changes, the marker gives the ratio of the total numbers of atoms. Suppose R is 10 while the first half of the thickness forms and 58 during the second half. Solving the last equation for f,

Rf = 2 − 2f, so f = 2/(R + 2),

the two halves contribute metal-side fractions 2/12 = 0.1667 and 2/60 = 0.0333. They have equal thickness, so the final fraction is their plain mean:

f = (0.1667 + 0.0333)/2 = 0.10.

The marker reports 18, although the instantaneous ratio was never 18. A single final position can't reveal this; positions measured at several thicknesses could.

*Why the marker is needed at all*

Adding the two growth rates gives

dL/dt = Ω(J_Ni/2 + J_Si).

The growth rate of the total thickness fixes this sum but not its two parts. The marker supplies the missing information because it identifies the lattice. In a frame where the lattice moves towards the silicon with velocity v, the signed fluxes, positive towards silicon, are

J′_Ni = J_Ni + 2v/Ω,

J′_Si = −J_Si + v/Ω,

because the layer holds 2/Ω nickel atoms and 1/Ω silicon atoms per unit volume. The added terms change the ratio. The value 18 therefore belongs to fluxes measured relative to the silicide lattice.

*Limits and other compounds*

If nickel alone moves, R → ∞ and f → 0: all the silicide lies on the silicon side. If silicon alone moves, R = 0 and f = 1. A marker in the middle, f = 1/2, means R = 2, not equal fluxes. Equal fluxes, R = 1, put the marker at f = 2/3.

For a compound Ni_a Si_b grown between the pure elements, the metal side needs b silicon atoms per formula unit and the silicon side needs a nickel atoms. The same count gives

R = (a/b)(1 − f)/f.

Multiplying by bf gives bRf = a − af, and collecting the terms in f gives

f = a/(a + bR).

For NiSi, a = b = 1, and f = 0.10 would mean R = 9. This form does not apply unchanged to NiSi growing from Ni2Si, because the metal side then already contains silicon.

*A check by simulated growth*

The relation can be tested by imposing the flux ratio and letting the marker position emerge. In a one-dimensional model, mobile nickel and silicon diffuse in opposite directions through a layer that starts with zero thickness and grows to 30 cells, each cell being one formula unit. A cell is added at either end when enough atoms have arrived there. The marker is a fixed lattice plane, and the atoms crossing it are counted.

For Ni2Si with an imposed ratio of 18, the final fraction is 0.1004, against 0.1000 from the formula. The crossing count returns the imposed 18.00, as it must in this model, while the marker position, which is not imposed, gives 17.92. The difference of 0.4 percent is compatible with mobile nickel that has crossed but not yet reacted: the model holds at most 0.02 such atoms per cell, against 2 bound ones, so they can add at most 1 percent to the nickel count. The two-stage growth described above ends at f = 0.1005 with a counted ratio of 17.98. The remaining cases are in the numerical output.

*Numbers for a film*

Take a 200 nm layer with the marker 20 nm from the metal side, and rough volumes of 0.033 nm³ per Ni2Si unit, 0.011 nm³ per nickel atom and 0.020 nm³ per silicon atom. Then

N = 200/0.033 = 6061 nm⁻²,

Q_Si = 20/0.033 = 606 nm⁻² = 6.06 × 10¹⁶ cm⁻²,

Q_Ni = 2 × 180/0.033 = 10909 nm⁻² = 1.09 × 10¹⁸ cm⁻².

Their ratio is 18. The layer consumes 2 × 6061 × 0.011 = 133.3 nm of nickel and 6061 × 0.020 = 121.2 nm of silicon. The rough volumes affect these amounts but not the ratio.

*How far to trust the 18*

The weak point is the small distance on the metal side. Take the logarithm of the formula,

ln R = ln 2 + ln(1 − f) − ln f,

and differentiate:

dR/R = −df/(1 − f) − df/f = −df/[f(1 − f)].

At f = 0.10 the factor multiplying df is −11.11. A position error of 5 nm, with the total thickness held at 200 nm, is df = 0.025 and gives a relative error of 27.8 percent in R. That is a linear estimate. Inserting f = 0.125 and f = 0.075 directly gives R = 14.0 and 24.7, a range that is not symmetric about 18.

Three other departures can be sized, each with the measured thicknesses held fixed:

- If 5 percent of the metal-side volume is voids, less silicon has crossed than assumed, and R rises to 18/0.95 = 18.95.
- If the last 10 nm at the silicon side is really NiSi, at a rough 0.024 nm³ per formula unit, that part holds less nickel. The ratio of crossing counts falls to 17.69.
- Nickel dissolved in the wafer has also crossed the marker but is missing from the silicide. To raise R by 1 percent in a 500 µm wafer, it would need a mean concentration of 0.01 × 1.09 × 10¹⁸ cm⁻² / 0.05 cm = 2.18 × 10¹⁷ cm⁻³.

*Comparison with real films*

Ni2Si does grow from thin nickel films on silicon at around 300 °C, with nickel as the main moving species, so a ratio well above 1 is the right kind of result. A thickness of 200 nm suits a marker experiment, but it is much thicker than the nickel silicide layers in modern transistor contacts, which are typically a few tens of nanometres or less. The concentration of dissolved nickel found above is far beyond its equilibrium solubility in silicon near 300 °C, so that correction can be dropped. One assumption that needs particular care is that of an ideal marker at a precisely known depth. Ion backscattering, a usual way to locate a marker, has a depth resolution of roughly 10 nm, though the centre of a clear peak can be placed more finely. With an error of 5 nm, the example supports "between about 14 and 25", not 18 to two figures. In a 20 nm layer the metal side would be 2 nm thick, less than the same error, and the measurement would set no upper limit on R. A marker dragged by the metal interface would be worse still: it would end at f = 0 and suggest that nickel alone moves, whatever the true ratio.

Computed results

```
Growth simulation (dimensionless)
Ni2Si, imposed flux ratio 18: metal-side fraction 0.1004 (formula 0.1000)
   counted crossing ratio 18.000, inferred from marker 17.924
Ni2Si, imposed flux ratio 2: metal-side fraction 0.5000 (formula 0.5000)
   counted crossing ratio 2.000, inferred from marker 2.000
NiSi, imposed flux ratio 4: metal-side fraction 0.2011 (formula 0.2000)
   counted crossing ratio 4.000, inferred from marker 3.972
Two-stage growth: flux ratio 10 in first half of thickness, 58.0 in second
   metal-side fractions of the halves: 0.1667 and 0.0333
   simulated final fraction 0.1005, counted crossing ratio 17.981
Worked example
Ni2Si thickness: 200 nm
Metal side / silicon side of marker: 20 nm / 180 nm
Volume per Ni2Si unit, NiSi unit: 0.033, 0.024 nm^3
Volume per Ni atom, Si atom: 0.011, 0.020 nm^3
Formula units per area: 6061 nm^-2
Nickel consumed: 133.3 nm
Silicon consumed: 121.2 nm
Si atoms crossing marker: 606 nm^-2 = 6.06e+16 cm^-2
Ni atoms crossing marker: 10909 nm^-2 = 1.09e+18 cm^-2
Ni-to-Si flux ratio: 18.00
Thickness ratio without stoichiometry: 9.00
Ratio if the two sides are exchanged: 0.222
Sensitivity and neglected effects
Relative slope (dR/R)/df: -11.11
Marker position error: 5 nm, linear relative error of ratio 27.8 %
Ratio range for that error: 14.00 to 24.67
Ratio with 5 % voids on metal side: 18.95
Crossing ratio with 10 nm NiSi at silicon side: 17.69
Wafer thickness: 500 um
Dissolved Ni in wafer for a 1 % change: 2.18e+17 cm^-3
```
